# Neighbour shells of tetrahedral and hexagonal interstitial sites in unrelaxed silicon: a program that tests the result

```python
"""Neighbour shells of interstitial sites in unrelaxed diamond-structure silicon.

Result under test (a = cubic edge, distances between centres):
  tetrahedral site T = a(1/2,1/2,1/2): 4 at sqrt(3)a/4, 6 at a/2,
                                     12 at sqrt(11)a/4, 8 at sqrt(3)a/2
  hexagonal site H = a(5/8,5/8,5/8):   6 at sqrt(11)a/8, 8 at sqrt(27)a/8,
                                     6 at sqrt(43)a/8
Atoms: fcc lattice plus the same lattice shifted by a(1/4,1/4,1/4).
The neglected relaxation is computed for a silicon interstitial in the
Stillinger-Weber model; its size, above all the energy gain, depends
strongly on the model and is no measure of the effect in real silicon.
Thermal effects are estimated with rough typical material parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

a = const.value("lattice parameter of silicon") * 1e9  # nm
bond = np.sqrt(3) * a / 4
sites = {"T": np.full(3, 0.5), "H": np.full(3, 0.625)}  # units of a

# Shells counted directly from a crystal built with primitive vectors.
primitive = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
cells = np.array(list(itertools.product(range(-6, 7), repeat=3)))
fcc = cells @ primitive
crystal = np.vstack([fcc, fcc + 0.25])
sublattice = np.repeat([0, 1], len(fcc))


def count_shells(site, limit=0.9):
    distance = np.linalg.norm(crystal - site, axis=1)
    near = distance < limit
    values, label = np.unique(np.round(distance[near], 9), return_inverse=True)
    label = label.ravel()
    split = [np.bincount(sublattice[near][label == k], minlength=2)
             for k in range(len(values))]
    return values, np.array(split)


derived = {
    "T": (np.sqrt([3 / 16, 1 / 4, 11 / 16, 3 / 4]),
          [[0, 4], [6, 0], [0, 12], [8, 0]]),
    "H": (np.sqrt([11 / 64, 27 / 64, 43 / 64]),
          [[3, 3], [4, 4], [3, 3]]),
}
shells = {}
for name, site in sites.items():
    shells[name] = count_shells(site)
    assert len(shells[name][0]) == len(derived[name][0])
    assert np.allclose(shells[name][0], derived[name][0], atol=1e-8)
    assert np.array_equal(shells[name][1], derived[name][1])

# Puckered ring around H: height along [111] and distance from the axis.
axis = np.ones(3) / np.sqrt(3)
from_h = crystal - sites["H"]
ring = from_h[np.linalg.norm(from_h, axis=1) < 0.5]
height = ring @ axis
radius = np.linalg.norm(ring - np.outer(height, axis), axis=1)
assert np.allclose(np.sort(height), np.repeat([-1, 1], 3) / (8 * np.sqrt(3)))
assert np.allclose(radius, 1 / np.sqrt(6))


def nearest(point):
    return np.linalg.norm(crystal - point, axis=1).min()


# Narrowest point on the line from H to the adjacent T site.
path = np.linspace(0, np.sqrt(3) / 8, 1001)
clearance = np.array([nearest(sites["H"] - t * axis) for t in path])
narrow = clearance.argmin()
assert abs(clearance[narrow] - 1 / np.sqrt(6)) < 1e-6
assert abs(path[narrow] - 1 / (8 * np.sqrt(3))) < 3e-4  # grid spacing

# Both sites are local maxima of the distance to the nearest atom.
rng = np.random.default_rng(4)
for site in sites.values():
    for _ in range(150):
        step = rng.normal(size=3)
        step *= 0.01 / np.linalg.norm(step)
        assert nearest(site + step) < nearest(site)

# Stillinger-Weber potential for silicon, eV and nm.
EPS, SIG = 2.1683, 0.20951
A, B, CUT, LAM, GAM = 7.049556277, 0.6022245584, 1.80, 21.0, 1.20


def pair_list(x, box):
    r = x[None, :, :] - x[:, None, :]
    r -= box * np.round(r / box)
    d = np.linalg.norm(r, axis=2)
    i, j = np.nonzero((d < CUT * SIG) & (d > 1e-9))
    return i, j, r[i, j], d[i, j]


def sw_energy_gradient(x, box):
    """Triple sums are written with moments of the neighbour directions."""
    i, j, r, d = pair_list(x, box)
    n, s = r / d[:, None], d / SIG
    w = s - CUT
    e2, g = np.exp(1 / w), np.exp(GAM / w)
    two = A * (B / s**4 - 1) * e2
    dtwo = A * (-4 * B / s**5 - (B / s**4 - 1) / w**2) * e2
    dg = -GAM / w**2 * g
    tensor, vector = np.zeros((len(x), 3, 3)), np.zeros((len(x), 3))
    np.add.at(tensor, i, g[:, None, None] * n[:, :, None] * n[:, None, :])
    np.add.at(vector, i, g[:, None] * n)
    total = np.bincount(i, weights=g, minlength=len(x))
    three = 0.5 * LAM * ((tensor**2).sum() + 2 / 3 * (vector**2).sum()
                         + (total**2).sum() / 9 - 16 / 9 * (g**2).sum())
    energy = EPS * (0.5 * two.sum() + three)
    tn = np.einsum("pab,pb->pa", tensor[i], n)
    q = ((tn * n).sum(1) + 2 / 3 * (vector[i] * n).sum(1)
         + total[i] / 9 - 16 / 9 * g)
    t = 2 * tn + 2 / 3 * vector[i]
    t -= (t * n).sum(1)[:, None] * n
    f = EPS * (((0.5 * dtwo + LAM * q * dg) / SIG)[:, None] * n
               + (LAM * g / d)[:, None] * t)
    grad = np.zeros_like(x)
    np.add.at(grad, j, f)
    np.add.at(grad, i, -f)
    return energy, grad


def sw_explicit(x, box):
    """Plain sum over pairs and triples, straight from the definition."""
    i, j, r, d = pair_list(x, box)
    energy = 0.0
    for atom in range(len(x)):
        own = np.nonzero(i == atom)[0]
        for k in own:
            s = d[k] / SIG
            energy += 0.5 * A * (B / s**4 - 1) * np.exp(1 / (s - CUT))
        for k, m in itertools.combinations(own, 2):
            cosine = r[k] @ r[m] / (d[k] * d[m])
            weight = np.exp(GAM / (d[k] / SIG - CUT) + GAM / (d[m] / SIG - CUT))
            energy += LAM * weight * (cosine + 1 / 3)**2
    return EPS * energy


def supercell(m):
    corner = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([corner, corner + 0.25])
    shifts = np.array(list(itertools.product(range(m), repeat=3)))
    return a * (shifts[:, None, :] + basis[None, :, :]).reshape(-1, 3)


host = supercell(2)
e_host = sw_energy_gradient(host, 2 * a)[0]
assert abs(e_host / len(host) + 2 * EPS) < 1e-4  # two bonds per atom
shaken = np.vstack([host, a * sites["T"]])
shaken = shaken + rng.normal(scale=0.008, size=shaken.shape)
e_shaken, g_shaken = sw_energy_gradient(shaken, 2 * a)
assert abs(e_shaken - sw_explicit(shaken, 2 * a)) < 1e-8
direction = rng.normal(size=shaken.shape)
h = 1e-6
slope = (sw_energy_gradient(shaken + h * direction, 2 * a)[0]
         - sw_energy_gradient(shaken - h * direction, 2 * a)[0]) / (2 * h)
assert abs(slope - (g_shaken * direction).sum()) < 1e-4 * (1 + abs(slope))


def site_symmetry(x, box):
    """Cubic operations about the origin that map the structure on itself."""
    found = []
    for order in itertools.permutations(range(3)):
        for signs in itertools.product([1, -1], repeat=3):
            rot = np.eye(3)[list(order)] * np.array(signs)[:, None]
            diff = (x @ rot.T)[:, None, :] - x[None, :, :]
            diff -= box * np.round(diff / box)
            dist2 = (diff**2).sum(2)
            image = dist2.argmin(1)
            if dist2.min(1).max() < 1e-10:
                found.append((rot, image))
    return found


def relax(site, m):
    box = m * a
    x = supercell(m) - a * site
    x -= box * np.round(x / box)
    x = np.vstack([x, np.zeros(3)])
    ops = site_symmetry(x, box)

    def project(u):
        return sum(u[image] @ rot for rot, image in ops) / len(ops)

    def target(flat):
        e, g = sw_energy_gradient(x + project(flat.reshape(-1, 3)), box)
        return e, project(g).ravel()

    start = target(np.zeros(x.size))[0]
    result = minimize(target, np.zeros(x.size), jac=True, method="L-BFGS-B",
                      options={"maxiter": 300, "ftol": 1e-14, "gtol": 1e-4})
    assert np.abs(target(result.x)[1]).max() < 0.02  # eV/nm
    assert result.fun < start
    final = x + project(result.x.reshape(-1, 3))
    old = np.linalg.norm(x, axis=1)
    new = np.linalg.norm(final - final[-1], axis=1)
    groups, seen = [], set()
    for k in np.argsort(old):
        if k in seen or not 1e-6 < old[k] < 0.7 * a:
            continue
        orbit = sorted({int(image[k]) for _, image in ops})
        seen.update(orbit)
        assert np.ptp(new[orbit]) < 1e-6
        groups.append((len(orbit), old[k], new[orbit].mean()))
    groups.sort(key=lambda item: (round(item[1], 6), item[0]))
    return len(ops), groups, start - result.fun


relaxed = {(name, m): relax(site, m) for name, site in sites.items()
           for m in (2, 3)}
for m in (2, 3):
    assert relaxed["T", m][0] == 24 and relaxed["H", m][0] == 12
    assert [g[0] for g in relaxed["T", m][1]] == [4, 6]
    assert [g[0] for g in relaxed["H", m][1]] == [6, 2, 6]

# Thermal effects; the four parameters are rough typical values.
temperature, room, debye, expansion = 1300.0, 295.0, 550.0, 4e-6
mass = 28.085 * const.atomic_mass
omega_d = const.k * debye / const.hbar
u2_limit = 3 * const.k * temperature / (mass * omega_d**2)
ratio = debye / temperature
integral = quad(lambda y: y / np.tanh(y * ratio / 2), 0, 1)[0]
u2_full = 3 * const.hbar / (2 * mass * omega_d) * integral
assert abs(u2_full / u2_limit - 1) < 0.01  # quantum correction is small
growth = expansion * (temperature - room)

print(f"lattice parameter a = {a:.6f} nm")
print(f"bond length = {bond:.5f} nm")
for name in sites:
    for k, (value, split) in enumerate(zip(*shells[name]), 1):
        print(f"{name} shell {k}: {split.sum()} atoms (A {split[0]}, B {split[1]})"
              f" at {value:.5f} a = {value * a:.5f} nm")
t1, t2 = shells["T"][0][:2] * a
h1, h2 = shells["H"][0][:2] * a
print(f"T second/first distance = {t2 / t1:.4f}")
print(f"H second/first distance = {h2 / h1:.4f}")
print(f"H first distance / bond = {h1 / bond:.4f}")
print(f"T first minus H first distance = {t1 - h1:.5f} nm")
print(f"H ring radius = {radius.mean() * a:.5f} nm")
print(f"H ring height above or below centre = {abs(height).mean() * a:.5f} nm")
print(f"narrowest clearance on line H-T = {clearance[narrow] * a:.5f} nm")
print(f"its distance from H (scan) = {path[narrow] * a:.4f} nm")
print(f"distance H to T = {path[-1] * a:.5f} nm")
print("Relaxation, Stillinger-Weber, site symmetry held:")
for (name, m), (order, groups, gain) in relaxed.items():
    print(f"{name}, {8 * m**3} host atoms: {order} symmetry operations,"
          f" energy gain {gain:.3f} eV")
    for number, old, new in groups:
        print(f"  {number} atoms: {old:.4f} -> {new:.4f} nm"
              f" ({100 * (new / old - 1):+.1f} %)")
print(f"rough inputs: T = {temperature:.0f} K, room = {room:.0f} K,"
      f" Debye = {debye:.0f} K")
print(f"rough mean expansion coefficient = {expansion:.1e} 1/K")
print(f"thermal expansion of lengths = {100 * growth:.2f} %")
print(f"lattice expansion of ideal T first distance = {growth * t1:.5f} nm")
print(f"rms vibration per axis, full Debye = {1e9 * np.sqrt(u2_full):.4f} nm")
print(f"same, high-temperature limit = {1e9 * np.sqrt(u2_limit):.4f} nm")
print("OK")
```

Printed output:

```
lattice parameter a = 0.543102 nm
bond length = 0.23517 nm
T shell 1: 4 atoms (A 0, B 4) at 0.43301 a = 0.23517 nm
T shell 2: 6 atoms (A 6, B 0) at 0.50000 a = 0.27155 nm
T shell 3: 12 atoms (A 0, B 12) at 0.82916 a = 0.45032 nm
T shell 4: 8 atoms (A 8, B 0) at 0.86603 a = 0.47034 nm
H shell 1: 6 atoms (A 3, B 3) at 0.41458 a = 0.22516 nm
H shell 2: 8 atoms (A 4, B 4) at 0.64952 a = 0.35276 nm
H shell 3: 6 atoms (A 3, B 3) at 0.81968 a = 0.44517 nm
T second/first distance = 1.1547
H second/first distance = 1.5667
H first distance / bond = 0.9574
T first minus H first distance = 0.01001 nm
H ring radius = 0.22172 nm
H ring height above or below centre = 0.03920 nm
narrowest clearance on line H-T = 0.22172 nm
its distance from H (scan) = 0.0392 nm
distance H to T = 0.11759 nm
Relaxation, Stillinger-Weber, site symmetry held:
T, 64 host atoms: 24 symmetry operations, energy gain 6.243 eV
  4 atoms: 0.2352 -> 0.2553 nm (+8.6 %)
  6 atoms: 0.2716 -> 0.2931 nm (+7.9 %)
T, 216 host atoms: 24 symmetry operations, energy gain 6.431 eV
  4 atoms: 0.2352 -> 0.2562 nm (+8.9 %)
  6 atoms: 0.2716 -> 0.2936 nm (+8.1 %)
H, 64 host atoms: 12 symmetry operations, energy gain 9.261 eV
  6 atoms: 0.2252 -> 0.2570 nm (+14.1 %)
  2 atoms: 0.3528 -> 0.3465 nm (-1.8 %)
  6 atoms: 0.3528 -> 0.3630 nm (+2.9 %)
H, 216 host atoms: 12 symmetry operations, energy gain 9.431 eV
  6 atoms: 0.2252 -> 0.2577 nm (+14.5 %)
  2 atoms: 0.3528 -> 0.3478 nm (-1.4 %)
  6 atoms: 0.3528 -> 0.3640 nm (+3.2 %)
rough inputs: T = 1300 K, room = 295 K, Debye = 550 K
rough mean expansion coefficient = 4.0e-06 1/K
thermal expansion of lengths = 0.40 %
lattice expansion of ideal T first distance = 0.00095 nm
rms vibration per axis, full Debye = 0.0150 nm
same, high-temperature limit = 0.0149 nm
OK
```
